# The Image-Rounded Field-Emission Barrier and Its Differential Equation: a program that tests the result

```python
"""
Image-rounded field-emission barrier, Hartree atomic units.
Barrier seen at the Fermi level: M(z) = phi - F z - 1/(4 z).
Exponent: G = 2 sqrt(2) * integral sqrt(M) dz = K phi^(3/2) v / F,
with K = 4 sqrt(2)/3 and scaled field f = F/phi^2.
Result under test: f (1-f) v'' = 3 v/16, v(0)=1, v(1)=0, and the accuracy
of the approximation v_a = 1 - f + (f/6) ln f.
phi: work function, F: surface field, d: decay energy, J: current density,
mu: Fermi energy above the band bottom.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import hyp2f1, ellipkm1, airy

mp.mp.dps = 30
K = 4 * np.sqrt(2) / 3
END_SLOPE = 3 * np.pi / (8 * np.sqrt(2))


def v_definition(f, phi=0.2):
    """v from direct quadrature of the physical barrier."""
    f, phi = mp.mpf(f), mp.mpf(phi)
    F = f * phi**2
    root = mp.sqrt(phi**2 - F)
    z1, z2 = (phi - root) / (2 * F), (phi + root) / (2 * F)

    def integrand(z):
        return mp.sqrt(max(phi - F * z - 1 / (4 * z), mp.mpf(0)))

    G = 2 * mp.sqrt(2) * mp.quad(integrand, [z1, mp.sqrt(z1 * z2), z2])
    return G * F / (4 * mp.sqrt(2) / 3 * phi**1.5)


def v_closed(f):
    return END_SLOPE * (1 - f) * hyp2f1(0.25, 0.75, 2.0, 1 - f)


def v_slope(f):
    s_plus = (1 + np.sqrt(1 - f)) / 2
    s_minus = f / (4 * s_plus)
    return -3 / 8 * ellipkm1(s_minus / s_plus) / np.sqrt(s_plus)


def v_approx(f):
    return 1 - f + f * np.log(f) / 6


def v_loop(f, n=2000):
    """v and v'' from a loop integral around the cut between turning points."""
    r = np.sqrt(1 - f)
    u = np.sqrt(r) / 2 * np.exp(2j * np.pi * np.arange(n) / n)
    s = 0.5 + u
    w = u * np.sqrt(1 - r**2 / (4 * u**2))
    ds = 2j * np.pi * u / n
    v = 0.75j * np.sum(w / np.sqrt(s) * ds)
    v2 = 0.75j * np.sum(-1 / (64 * w**3 * np.sqrt(s)) * ds)
    return v, v2


# --- symbolic identity: the operator on the integrand is a total derivative
s, f_ = sp.symbols("s f", positive=True)
R = 1 - s - f_ / (4 * s)
B = ((1 - s)**2 - f_ / 4) / (8 * sp.sqrt(R))
gap = (f_ * (1 - f_) * sp.diff(sp.sqrt(R), f_, 2)
       - sp.Rational(3, 16) * sp.sqrt(R) - sp.diff(B, s))
assert sp.simplify(sp.expand_mul(gap * R**sp.Rational(3, 2))) == 0
va_sym = 1 - f_ + f_ * sp.log(f_) / 6
assert sp.simplify(f_ * (1 - f_) * sp.diff(va_sym, f_, 2) - (1 - f_) / 6) == 0

# --- differential equation, loop integral and slope against the definition
h = mp.mpf("1e-4")
worst_ode = 0.0
for f in (0.05, 0.1, 0.3, 0.5, 0.7, 0.9):
    vm, v0, vp = (v_definition(mp.mpf(f) + k * h) for k in (-1, 0, 1))
    second = float((vp - 2 * v0 + vm) / h**2)
    first = float((vp - vm) / (2 * h))
    worst_ode = max(worst_ode, abs(f * (1 - f) * second - 3 * float(v0) / 16))
    loop_v, loop_v2 = v_loop(f)
    assert abs(loop_v - float(v0)) < 1e-9
    assert abs(loop_v2 - second) < 1e-5      # finite-difference truncation
    assert abs(first - v_slope(f)) < 1e-6
assert worst_ode < 1e-6                      # finite-difference truncation

# --- v depends on f alone; closed form; both ends
assert abs(v_definition(0.3, 0.1) - v_definition(0.3, 0.25)) < 1e-12
worst_closed = max(abs(float(v_definition(f)) - v_closed(f))
                   for f in (0.001, 0.01, 0.05, 0.2, 0.4, 0.6, 0.8, 0.99))
assert worst_closed < 1e-9
fs = 1e-4
small = 1 + 3 / 16 * fs * np.log(fs) - (3 / 16 + 9 / 8 * np.log(2)) * fs
assert abs(float(v_definition(fs)) - small) < 1e-8
assert abs(float(v_definition(0.9999)) / 1e-4 - END_SLOPE) < 1e-4

# --- scan of the approximation
grid = np.linspace(1e-4, 0.9999, 20000)
exact = v_closed(grid)
err = v_approx(grid) - exact
rel = err / exact
assert err.min() > 0 and err.max() < 0.0025 and rel.max() < 0.0035
i_abs, i_rel = err.argmax(), rel.argmax()
print("largest ODE residual (finite diff.):", f"{worst_ode:.1e}")
print("largest |closed form - quadrature|:", f"{worst_closed:.1e}")
print("-v'(1) exact, approx:", f"{END_SLOPE:.5f} {5/6:.5f}")
print("small-f coefficient of f:", f"{-(3/16 + 9/8*np.log(2)):.5f}")
print("f, v quadrature, v_a, v_a - v:")
for f in (0.01, 0.05, 0.1, 0.2, 0.3, 0.4, 0.6, 0.8):
    v0 = float(v_definition(f))
    print(f"  {f:.2f} {v0:.6f} {v_approx(f):.6f} {v_approx(f)-v0:.6f}")
print(f"max abs error of v_a: {err[i_abs]:.5f} at f = {grid[i_abs]:.3f}")
print(f"max rel error of v_a: {100*rel[i_rel]:.3f} % at f = {grid[i_rel]:.3f}")

# --- worked example
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
FIELD = sc.physical_constants["atomic unit of electric field"][0]
CURRENT = sc.physical_constants["atomic unit of current"][0] / BOHR**2
KELVIN = sc.physical_constants["kelvin-hartree relationship"][0]
NM = BOHR * 1e9
phi_eV, F_Vnm, mu_eV, T, R_nm, volts = 4.5, 5.0, 8.0, 300.0, 50.0, 1000.0
phi, mu = phi_eV / HARTREE, mu_eV / HARTREE
F = F_Vnm * 1e9 / FIELD
f = F / phi**2
well = phi + mu


def exponent(height, field):
    """Exponent and turning points of a barrier with one zero on each side of z = 1/(2 sqrt(field))."""
    top = 1 / (2 * np.sqrt(field))
    a = brentq(height, 1e-6, top, xtol=1e-13)
    b = brentq(height, top, 3 * phi / field, xtol=1e-12)
    mid, half = (a + b) / 2, (b - a) / 2

    def g(th):
        return np.sqrt(max(height(mid - half * np.cos(th)), 0)) * np.sin(th)
    return 2 * np.sqrt(2) * half * quad(g, 0, np.pi, epsabs=1e-11)[0], a, b


def G_formula(work, field):
    return K * work**1.5 / field * v_closed(field / work**2)


def decay_energy(work, field):
    x = field / work**2
    t = v_closed(x) - 4 / 3 * x * v_slope(x)
    return field / (2 * np.sqrt(2 * work) * t), t


def current(work, field):
    d = decay_energy(work, field)[0]
    return d**2 * np.exp(-G_formula(work, field)) / (2 * np.pi**2)


G, z_in, z_out = exponent(lambda z: phi - F * z - 1 / (4 * z), F)
assert abs(G - G_formula(phi, F)) < 1e-7
d, t = decay_energy(phi, F)
dp = 1e-4
G_up = exponent(lambda z: phi + dp - F * z - 1 / (4 * z), F)[0]
G_dn = exponent(lambda z: phi - dp - F * z - 1 / (4 * z), F)[0]
assert abs((G_up - G_dn) / (2 * dp) * d - 1) < 1e-5
J = current(phi, F)

# --- explicit sum over the Fermi sphere
x, wx = np.polynomial.legendre.leggauss(400)
y, wy = np.polynomial.legendre.leggauss(8)
kF = np.sqrt(2 * mu)
kz, wz = kF * (x + 1) / 2, kF * wx / 2
kp_max = np.sqrt(kF**2 - kz**2)
kp = kp_max[:, None] * (y + 1) / 2
area = np.sum(2 * np.pi * kp * wy * kp_max[:, None] / 2, axis=1)
depth = mu - kz**2 / 2


def sphere_sum(D):
    return 2 / (2 * np.pi)**3 * np.sum(wz * kz * area * D)


assert abs(sphere_sum(np.exp(-G - depth / d)) / J - 1) < 1e-6
full_ratio = sphere_sum(np.exp(-G_formula(phi + depth, F))) / J

# --- temperature factor
p = KELVIN * T / d
thermal = np.pi * p / np.sin(np.pi * p)
th_int = sum(quad(lambda e: p * np.logaddexp(0, -e / p) * np.exp(e), a, b)[0]
             for a, b in ((-40, -2), (-2, 0), (0, 2), (2, 12)))
assert abs(th_int / thermal - 1) < 1e-6


# --- transmission from the wave equation
def flux_ratio(psi, dpsi, k):
    incident = (psi + dpsi / (1j * k)) / 2
    return (np.conj(psi) * dpsi).imag / (k * abs(incident)**2)


def transmission(height, slope, z0, z_far):
    k = np.sqrt(-2 * height(z_far))
    dk = -slope(z_far) / k
    psi = k**-0.5 + 0j
    start = [psi, psi * (1j * k - dk / (2 * k))]
    sol = solve_ivp(lambda z, q: [q[1], 2 * height(z) * q[0]], (z_far, z0),
                    start, method="DOP853", rtol=1e-9, atol=1e-11)
    return flux_ratio(sol.y[0, -1], sol.y[1, -1], kF)


D_tri = transmission(lambda z: phi - F * z, lambda z: -F, 0.0, 300.0)
c = (2 * F)**(1 / 3)
ai, aip, bi, bip = airy(c * phi / F)
D_airy = flux_ratio(bi + 1j * ai, -c * (bip + 1j * aip), kF)
assert abs(D_tri / D_airy - 1) < 1e-3        # finite far boundary
z0 = (well - np.sqrt(well**2 - F)) / (2 * F)
D_wave, D_far = (transmission(lambda z: phi - F * z - 1 / (4 * z),
                              lambda z: -F + 1 / (4 * z**2), z0, zf)
                 for zf in (300.0, 600.0))
far_shift = abs(D_far / D_wave - 1)
assert far_shift < 1e-3

# --- image energy that saturates at the well bottom, and a curved emitter
lam = 4 * well
G_sat = exponent(lambda z: phi - F * z + np.expm1(-lam * z) / (4 * z), F)[0]
Rb = R_nm / NM
G_tip = exponent(lambda z: phi - F * z / (1 + z / Rb)
                 - 1 / (4 * z * (1 + z / (2 * Rb))), F)[0]

# --- space charge in an equivalent flat gap
V = volts / HARTREE
kappa = 4 * np.pi * J / np.sqrt(2)
drop = 4 / 3 * kappa * np.sqrt(V) / F
gap_len = quad(lambda q: 2 * q / np.sqrt(F**2 + 4 * kappa * q),
               0, np.sqrt(V), epsrel=1e-12)[0]
assert abs((V / gap_len - F) / drop - 1) < 0.03   # first-order formula
space_ratio = current(phi, F - drop) / J

eta = K / np.sqrt(phi)
band = (grid > 0.15) & (grid < 0.45)
loss = 1 - np.exp(-eta * err / grid)
print(f"work function: {phi_eV} eV = {phi:.5f} hartree")
print(f"field: {F_Vnm} V/nm = {F_Vnm*10:.0f} MV/cm = {F:.6f} a.u.")
print(f"field removing the barrier: {phi**2*FIELD*1e-9:.3f} V/nm")
print(f"scaled field f: {f:.5f}")
print(f"turning points: {z_in*NM:.4f} nm, {z_out*NM:.4f} nm")
print(f"barrier top above Fermi level: {(phi-np.sqrt(F))*HARTREE:.3f} eV")
print(f"v, v_a: {v_closed(f):.5f} {v_approx(f):.5f}")
print(f"v', t: {v_slope(f):.5f} {t:.5f}")
print(f"triangular exponent, G: {K*phi**1.5/F:.4f} {G:.4f}")
print(f"exp(-G): {np.exp(-G):.4e}")
print(f"exponential gain over triangle: {np.exp(K*phi**1.5/F-G):.1f}")
print(f"decay energy d: {d*HARTREE:.4f} eV")
print(f"J: {J*CURRENT:.3e} A/m2 = {J*CURRENT*1e-4:.3e} A/cm2")
print(f"K/sqrt(phi): {eta:.4f}")
print(f"exp(-G) lost by using v_a: {100*(1-np.exp(-eta*(v_approx(f)-v_closed(f))/f)):.2f} %")
print(f"largest such loss, f 0.15 to 0.45: {100*loss[band].max():.2f} %")
print(f"thermal: T = {T:.0f} K, p = {p:.4f}, factor {thermal:.4f}")
print(f"full energy integral / linearized J: {full_ratio:.4f}")
print(f"Fermi energy for wave solution: {mu_eV} eV")
print(f"wave transmission / exp(-G): {D_wave/np.exp(-G):.4f}")
print(f"its relative far-boundary shift: {far_shift:.1e}")
print(f"saturated image: exp(-G) factor {np.exp(G-G_sat):.4f}")
print(f"tip radius {R_nm:.0f} nm: exp(-G) factor {np.exp(G-G_tip):.4f}")
print(f"space charge, {volts:.0f} V over {V/F*NM:.0f} nm:")
print(f"  field drop {100*drop/F:.3f} %, J factor {space_ratio:.4f}")
print("verified")
```

Output:

```
largest ODE residual (finite diff.): 1.2e-07
largest |closed form - quadrature|: 4.4e-16
-v'(1) exact, approx: 0.83304 0.83333
small-f coefficient of f: -0.96729
f, v quadrature, v_a, v_a - v:
  0.01 0.981682 0.982325 0.000643
  0.05 0.923357 0.925036 0.001678
  0.10 0.859439 0.861624 0.002185
  0.20 0.743988 0.746352 0.002364
  0.30 0.637686 0.639801 0.002116
  0.40 0.537195 0.538914 0.001719
  0.60 0.348036 0.348917 0.000881
  0.80 0.169987 0.170248 0.000261
max abs error of v_a: 0.00238 at f = 0.176
max rel error of v_a: 0.332 % at f = 0.296
work function: 4.5 eV = 0.16537 hartree
field: 5.0 V/nm = 50 MV/cm = 0.009723 a.u.
field removing the barrier: 14.063 V/nm
scaled field f: 0.35555
turning points: 0.0887 nm, 0.8113 nm
barrier top above Fermi level: 1.817 eV
v, v_a: 0.58127 0.58317
v', t: -1.00163 1.05611
triangular exponent, G: 13.0415 7.5806
exp(-G): 5.1025e-04
exponential gain over triangle: 235.3
decay energy d: 0.2178 eV
J: 3.918e+09 A/m2 = 3.918e+05 A/cm2
K/sqrt(phi): 4.6368
exp(-G) lost by using v_a: 2.45 %
largest such loss, f 0.15 to 0.45: 7.03 %
thermal: T = 300 K, p = 0.1187, factor 1.0236
full energy integral / linearized J: 0.9447
Fermi energy for wave solution: 8.0 eV
wave transmission / exp(-G): 0.9425
its relative far-boundary shift: 3.6e-07
saturated image: exp(-G) factor 0.9521
tip radius 50 nm: exp(-G) factor 0.8390
space charge, 1000 V over 200 nm:
  field drop 0.126 %, J factor 0.9823
verified
```
